# Clusters and phase separation in a one-dimensional binary alloy: verification in Python

```python
"""
One-dimensional binary alloy A/B with cost w > 0 for each unlike neighbour pair.
Result under test: at fixed composition x and any T > 0 the mean A-cluster length is
    L_A = (1 + R) / (2 (1 - x)),  R = sqrt(1 + 4 x (1-x) (exp(2 w/kT) - 1)),
which grows on cooling, while the free energy per site stays strictly convex,
    f''(x) = kT / (x (1-x) R) > 0,  so the alloy never phase separates at T > 0.
Symbols: bw = w/kT; D = (exchange chemical potential)/(2 kT);
rho = ratio of the smaller to the larger transfer-matrix eigenvalue.
Energies in eV, lengths in angstrom, temperatures in K.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln, logsumexp, comb

KB = constants.k / constants.e


def root_R(x, bw):
    return np.sqrt(1 + 4 * x * (1 - x) * np.expm1(2 * bw))


def cluster_length(x, bw):
    return (1 + root_R(x, bw)) / (2 * (1 - x))


def eigen_formula(bw, D):
    root = np.sqrt(np.sinh(D)**2 + np.exp(-2 * bw))
    return np.cosh(D) + root, np.cosh(D) - root


def log_largest(bw, D):
    b = np.exp(-bw)
    return np.log(np.linalg.eigvalsh([[np.exp(D), b], [b, np.exp(-D)]])[-1])


# ---- Explicit enumeration of every ring of 14 sites ----
n_ring = 14
occ = (np.arange(2**n_ring)[:, None] >> np.arange(n_ring)) & 1
spin = 2 * occ - 1
unlike = np.sum(occ != np.roll(occ, -1, axis=1), axis=1)
bw0, D0 = 0.8, 0.3
weight = np.exp(-bw0 * unlike + D0 * spin.sum(axis=1))
Z = weight.sum()
prob = weight / Z
lp, lm = eigen_formula(bw0, D0)
assert abs(Z / (lp**n_ring + lm**n_ring) - 1) < 1e-10
x_enum = prob @ occ[:, 0]
m_formula = np.sinh(D0) / np.sqrt(np.sinh(D0)**2 + np.exp(-2 * bw0))
# remaining differences are ring-closure terms of order rho**(n_ring - r)
assert abs(2 * x_enum - 1 - m_formula) < 1e-5
x0, rho0 = (1 + m_formula) / 2, lm / lp
for r in (1, 2, 3):
    corr = prob @ (spin[:, 0] * spin[:, r]) - (2 * x_enum - 1)**2
    assert abs(corr - 4 * x0 * (1 - x0) * rho0**r) < 1e-4
q0 = np.exp(D0) / lp
assert abs(q0 - (x0 + (1 - x0) * rho0)) < 1e-12
R0 = root_R(x0, bw0)
assert abs(rho0 - (R0 - 1) / (R0 + 1)) < 1e-12
ends = prob @ (occ[:, 0] * (1 - occ[:, 1]))
assert abs(x_enum / ends - cluster_length(x0, bw0)) < 1e-3
for n in (1, 2, 3, 4):
    run = (1 - occ[:, 0]) * np.prod(occ[:, 1:n + 1], axis=1) * (1 - occ[:, n + 1])
    assert abs((prob @ run) / ends - (1 - q0) * q0**(n - 1)) < 1e-3


# ---- Fixed composition: sum over the number k of A clusters on a ring ----
def canonical(n, n_a, bw):
    """Return ln Z and mean number of A clusters at fixed atom numbers."""
    n_b = n - n_a
    k = np.arange(1, min(n_a, n_b) + 1)

    def log_cuts(m):
        return gammaln(m) - gammaln(k) - gammaln(m - k + 1)
    terms = np.log(n / k) + log_cuts(n_a) + log_cuts(n_b) - 2 * k * bw
    log_z = logsumexp(terms)
    return log_z, np.exp(terms - log_z) @ k


for n_a in (4, 7):
    chosen = occ.sum(axis=1) == n_a
    for k in range(1, n_a + 1):
        counted = np.sum(unlike[chosen] == 2 * k)
        ways = n_ring / k * comb(n_a - 1, k - 1) * comb(n_ring - n_a - 1, k - 1)
        assert abs(counted - ways) < 1e-6

w, spacing = 0.10, 3.0
temps = (900.0, 600.0, 300.0)
n_big = 40000
for x in (0.25, 0.5):
    previous = 0.0
    for T in temps:
        bw = w / (KB * T)
        n_a = int(x * n_big)
        length = n_a / canonical(n_big, n_a, bw)[1]
        # finite ring: corrections of order one over the number of clusters
        assert abs(length / cluster_length(x, bw) - 1) < 0.01
        assert length > previous
        previous = length

# Convexity from the configuration sum, not from the closed formula
step = n_big // 100
for T in (600.0, 300.0, 200.0):
    bw = w / (KB * T)
    f = np.array([-canonical(n_big, j * step, bw)[0] / n_big for j in range(1, 100)])
    second = (f[2:] - 2 * f[1:-1] + f[:-2]) / 0.01**2
    assert np.all(second > 0)
    if T >= 300:
        for x in (0.25, 0.5):
            numeric = second[int(round(100 * x)) - 2]
            # finite ring and finite composition step
            assert abs(numeric * x * (1 - x) * root_R(x, bw) - 1) < 0.02


# ---- Continuous composition against chemical potential ----
def composition(bw, D, h=1e-5):
    return 0.5 + (log_largest(bw, D + h) - log_largest(bw, D - h)) / (4 * h)


def window(T):
    """Chemical-potential width in eV between x = 0.1 and x = 0.9."""
    return 4 * KB * T * np.arcsinh(0.8 / 0.6 * np.exp(-w / (KB * T)))


for T in temps:
    bw = w / (KB * T)
    D_up = brentq(lambda D: composition(bw, D) - 0.9, 0, 5)
    assert abs(4 * KB * T * D_up / window(T) - 1) < 1e-4

# Minority clusters when the chemical potential, not composition, is held fixed
delta_mu = 0.02
minority = []
for T in temps:
    D = delta_mu / (2 * KB * T)
    minority.append(1 / (1 - np.exp(-D - log_largest(w / (KB * T), D))))
assert minority[0] > minority[1] > minority[2]


# ---- Random-mixing approximation and its false gap ----
def f_random(x, T):
    return 2 * w * x * (1 - x) + KB * T * (x * np.log(x) + (1 - x) * np.log(1 - x))


T_random = w / KB
for factor, sign in ((0.98, -1), (1.02, 1)):
    T = factor * T_random
    bend = f_random(0.51, T) - 2 * f_random(0.5, T) + f_random(0.49, T)
    assert sign * bend > 0
m_gap = brentq(lambda m: m - np.tanh(m * w / (KB * 600)), 0.1, 1)
x_gap = (1 - m_gap) / 2
best = minimize_scalar(lambda x: f_random(x, 600), bounds=(1e-4, 0.4),
                       method="bounded", options={"xatol": 1e-9})
assert abs(best.x - x_gap) < 1e-5


# ---- Neglected effect: second-neighbour interaction ----
def pair_matrix(bw, bw2):
    M = np.zeros((4, 4))
    for a in (0, 1):
        for b in (0, 1):
            for c in (0, 1):
                M[2 * a + b, 2 * b + c] = np.exp(-bw * (b != c) - bw2 * (a != c))
    return M


def length_second(bw, bw2, h=1e-4):
    """Mean cluster length at x = 1/2 = inverse fraction of unlike bonds."""
    def log_top(v):
        return np.log(np.max(np.linalg.eigvals(pair_matrix(v, bw2)).real))
    return -2 * h / (log_top(bw + h) - log_top(bw - h))


unlike2 = np.sum(occ != np.roll(occ, -2, axis=1), axis=1)
Z2 = np.exp(-0.8 * unlike - 0.2 * unlike2).sum()
trace = np.trace(np.linalg.matrix_power(pair_matrix(0.8, 0.2), n_ring))
assert abs(Z2 / trace - 1) < 1e-10
assert abs(length_second(2.0, 0.0) / (1 + np.exp(2.0)) - 1) < 1e-5


# ---- Neglected effect: coupling in an infinite array of rows gives a true transition ----
def T_coupled(w_row):
    return brentq(lambda T: np.log(np.sinh(w / (KB * T)))
                  + np.log(np.sinh(w_row / (KB * T))), 20, 3000)


def scaled_gap(width, T, w_row):
    """Width times inverse correlation length of a strip of coupled rows."""
    col = (np.arange(2**width)[:, None] >> np.arange(width)) & 1
    cuts = np.sum(col != np.roll(col, -1, axis=1), axis=1)
    half = np.exp(-0.5 * w_row * cuts / (KB * T))
    b = np.exp(-w / (KB * T))
    along = np.ones((1, 1))
    for _ in range(width):
        along = np.kron(along, np.array([[1, b], [b, 1]]))
    ev = np.linalg.eigvalsh(half[:, None] * along * half[None, :])
    return width * np.log(ev[-1] / ev[-2])


row_couplings = (0.01, 0.001, 0.0001)
for w_row in row_couplings[:2]:
    guess = T_coupled(w_row)
    crossing = brentq(lambda T: scaled_gap(6, T, w_row) - scaled_gap(7, T, w_row),
                      0.8 * guess, 1.2 * guess, xtol=1e-3)
    # strips of finite width shift the crossing slightly
    assert abs(crossing / guess - 1) < 0.01

# ---- Neglected effect: finite row, open ends, free exchange with surroundings ----
open_cuts = np.sum(occ[:, 1:] != occ[:, :-1], axis=1)
open_weight = np.exp(-bw0 * open_cuts)
mean_cuts = open_weight @ open_cuts / open_weight.sum()
assert abs(mean_cuts - (n_ring - 1) / (1 + np.exp(bw0))) < 1e-10
row_length = 1000.0
n_row = int(round(row_length / spacing))
T_single = w / (KB * np.log(n_row - 2))
cuts_300 = (n_row - 1) / (1 + np.exp(w / (KB * 300)))

# ---- Neglected effect: slow exchange of atoms (activated rate) ----
barrier, attempt, wait = 1.0, 1e13, 100.0
T_freeze = barrier / (KB * np.log(attempt * wait))

# ---- Printed numbers ----
print(f"unlike-bond cost w = {w:.2f} eV; site spacing = {spacing:.1f} angstrom")
for T in temps:
    bw = w / (KB * T)
    R = root_R(0.5, bw)
    xi = -1 / np.log((R - 1) / (R + 1))
    L = cluster_length(0.5, bw)
    print(f"T = {T:.0f} K: kT = {KB*T:.5f} eV, w/kT = {bw:.4f}, exp(w/kT) = {np.exp(bw):.3f}")
    print(f"  x=1/2: mean cluster = {L:.2f} sites = {L*spacing:.1f} angstrom")
    print(f"  x=1/2: correlation length = {xi:.2f} sites, rho = {(R-1)/(R+1):.4f}")
    print(f"  x=1/2: f'' = {4*KB*T/R:.5f} eV per site")
    print(f"  x=1/4: R = {root_R(0.25, bw):.3f}, mean A cluster = {cluster_length(0.25, bw):.2f} sites")
    print(f"  x=1/4: mean B cluster = {cluster_length(0.75, bw):.2f} sites")
    print(f"  potential window x=0.1 to 0.9 = {window(T):.5f} eV")
low_T = np.sqrt(1 / 3) * np.exp(w / (KB * 300))
print(f"low-T estimate of A cluster, x=1/4, 300 K = {low_T:.2f} sites")
print(f"fixed potential difference = {delta_mu:.2f} eV")
for T, value in zip(temps, minority):
    print(f"  minority cluster at {T:.0f} K = {value:.2f} sites")
print(f"random-mixing false critical temperature = {T_random:.0f} K")
print(f"random-mixing false gap at 600 K: x = {x_gap:.4f} to {1-x_gap:.4f}")
print(f"random-mixing f'' at x=1/2, 600 K = {4*KB*600-4*w:.4f} eV per site")
w_second = 0.01
print(f"second-neighbour unlike cost = {w_second:.2f} eV")
for T in temps:
    value = length_second(w / (KB * T), w_second / (KB * T))
    print(f"  x=1/2 cluster with it at {T:.0f} K = {value:.2f} sites")
for w_row in row_couplings:
    print(f"row coupling {w_row:.4f} eV, infinite array: true separation below {T_coupled(w_row):.0f} K")
print(f"finite row = {row_length:.0f} angstrom = {n_row} sites")
print(f"  mean number of A/B boundaries at 300 K = {cuts_300:.2f}")
print(f"  one boundary on average at T = {T_single:.0f} K")
for w_try in (0.08, 0.12):
    print(f"x=1/2 cluster at 300 K if w = {w_try:.2f} eV: {1+np.exp(w_try/(KB*300)):.1f} sites")
print(f"exchange barrier = {barrier:.1f} eV, attempt rate = {attempt:.0e} per s")
for T in (600.0, 300.0):
    print(f"  exchange rate at {T:.0f} K = {attempt*np.exp(-barrier/(KB*T)):.2e} per s")
print(f"  one exchange per {wait:.0f} s at T = {T_freeze:.0f} K")
print(f"  x=1/2 equilibrium cluster at that T = {cluster_length(0.5, w/(KB*T_freeze)):.1f} sites")
print("PASS")
```

Output:

```
unlike-bond cost w = 0.10 eV; site spacing = 3.0 angstrom
T = 900 K: kT = 0.07756 eV, w/kT = 1.2894, exp(w/kT) = 3.631
  x=1/2: mean cluster = 4.63 sites = 13.9 angstrom
  x=1/2: correlation length = 1.77 sites, rho = 0.5681
  x=1/2: f'' = 0.08545 eV per site
  x=1/4: R = 3.184, mean A cluster = 2.79 sites
  x=1/4: mean B cluster = 8.37 sites
  potential window x=0.1 to 0.9 = 0.11151 eV
T = 600 K: kT = 0.05170 eV, w/kT = 1.9341, exp(w/kT) = 6.918
  x=1/2: mean cluster = 7.92 sites = 23.8 angstrom
  x=1/2: correlation length = 3.43 sites, rho = 0.7474
  x=1/2: f'' = 0.02990 eV per site
  x=1/4: R = 6.012, mean A cluster = 4.67 sites
  x=1/4: mean B cluster = 14.02 sites
  potential window x=0.1 to 0.9 = 0.03962 eV
T = 300 K: kT = 0.02585 eV, w/kT = 3.8682, exp(w/kT) = 47.855
  x=1/2: mean cluster = 48.85 sites = 146.6 angstrom
  x=1/2: correlation length = 23.92 sites, rho = 0.9591
  x=1/2: f'' = 0.00216 eV per site
  x=1/4: R = 41.447, mean A cluster = 28.30 sites
  x=1/4: mean B cluster = 84.89 sites
  potential window x=0.1 to 0.9 = 0.00288 eV
low-T estimate of A cluster, x=1/4, 300 K = 27.63 sites
fixed potential difference = 0.02 eV
  minority cluster at 900 K = 3.03 sites
  minority cluster at 600 K = 2.89 sites
  minority cluster at 300 K = 1.86 sites
random-mixing false critical temperature = 1160 K
random-mixing false gap at 600 K: x = 0.0247 to 0.9753
random-mixing f'' at x=1/2, 600 K = -0.1932 eV per site
second-neighbour unlike cost = 0.01 eV
  x=1/2 cluster with it at 900 K = 5.23 sites
  x=1/2 cluster with it at 600 K = 10.35 sites
  x=1/2 cluster with it at 300 K = 102.43 sites
row coupling 0.0100 eV, infinite array: true separation below 526 K
row coupling 0.0010 eV, infinite array: true separation below 295 K
row coupling 0.0001 eV, infinite array: true separation below 199 K
finite row = 1000 angstrom = 333 sites
  mean number of A/B boundaries at 300 K = 6.80
  one boundary on average at T = 200 K
x=1/2 cluster at 300 K if w = 0.08 eV: 23.1 sites
x=1/2 cluster at 300 K if w = 0.12 eV: 104.7 sites
exchange barrier = 1.0 eV, attempt rate = 1e+13 per s
  exchange rate at 600 K = 3.98e+04 per s
  exchange rate at 300 K = 1.59e-04 per s
  one exchange per 100 s at T = 336 K
  x=1/2 equilibrium cluster at that T = 32.6 sites
PASS
```
